Dear colleague,

Write the wavefunction of two electrons as Ψ = exp(u) Φ, where u depends on their distance alone. The factor exp(u) can then remove the Coulomb singularity from the potential that acts on Φ. I derive below what this does to H₂ in its ground state, a singlet, and in its lowest triplet. One slope of u at zero distance serves the singlet, and the triplet needs another.

1. Premises and notation

I use atomic units: lengths in bohr (a₀), energies in hartree. The nuclei A and B are fixed points a distance D apart, the electrons are nonrelativistic, and all charges are point charges. The electrons sit at the vectors x₁ and x₂. Their separation vector is q = x₁ − x₂, with length r = |q| and direction n = q/r, and their centre is S = (x₁ + x₂)/2. The Hamiltonian is

H = −½∇₁² − ½∇₂² + V + 1/r,

where V contains the attraction of both electrons to both nuclei and the constant 1/D.

Let Ψ be the real spatial part of a bound eigenfunction, HΨ = EΨ. Exchanging the electrons turns q into −q and leaves S alone. The singlet spin function is odd under exchange and the triplet spin functions are even. Since the whole wavefunction must be odd, Ψ is even in q for the singlet and odd in q for the triplet.

The function u(r) is real, bounded and smooth for r > 0, and near r = 0 it is a convergent power series in r. Its slope at the origin is the number that matters here, so I give it a name: k = u′(0). Primes denote derivatives with respect to r.

I look at points where the electrons meet away from the nuclei. There a theorem of Fournais, M. and T. Hoffmann-Ostenhof and Sørensen gives Ψ the form (analytic function) + r × (analytic function), both functions being analytic in q and S.

2. The transformed Hamiltonian

Insert Ψ = exp(u) Φ into HΨ = EΨ and multiply from the left by exp(−u). The result is

H̃Φ = EΦ, with H̃ = exp(−u) H exp(u).

The energy E is unchanged. V and 1/r are multiplications and commute with exp(u), so the kinetic energy is the part that changes. For electron 1 the product rule gives

∇₁[exp(u) Φ] = exp(u) [∇₁Φ + Φ ∇₁u].

A second application gives

exp(−u) ∇₁²[exp(u) Φ] = ∇₁²Φ + 2 ∇₁u·∇₁Φ + (∇₁²u + |∇₁u|²) Φ.

The same formula holds for electron 2. We now need the derivatives of u. Because ∇₁r = n and ∇₂r = −n,

∇₁u = u′n, ∇₂u = −u′n, |∇₁u|² = |∇₂u|² = u′².

The divergence of n with respect to q is 3/r − q·q/r³ = 2/r. Hence

∇₁²u = ∇₂²u = u″ + 2u′/r.

Add the contributions of both electrons and multiply by −½. The two terms with first derivatives of Φ combine into −u′ n·(∇₁ − ∇₂)Φ, and the multiplicative terms add up to −(u″ + 2u′/r + u′²)Φ. Therefore

H̃ = −½∇₁² − ½∇₂² + V + W(r) − u′ n·(∇₁ − ∇₂),

W(r) = (1 − 2u′)/r − u″ − u′².

W is the new pair potential. The last term of H̃ is a drift term: it differentiates Φ along the line joining the electrons.

3. What happens to the singularity in the potential

Split the first term of W:

(1 − 2u′)/r = (1 − 2k)/r − 2(u′ − k)/r.

Since u′ − k vanishes at least linearly with r, the second piece stays bounded and tends to −2u″(0). Thus W has a 1/r singularity of strength 1 − 2k, and k = 1/2 removes it. What is left at contact is the finite value

W(0) = −3u″(0) − 1/4 for k = 1/2.

This holds for both spin states, because W does not refer to spin. It does not follow that Φ is smooth in both states, since the drift term has yet to be counted.

4. The equation in relative coordinates

From the definitions of q and S,

∇₁ = ∇_q + ½∇_S, ∇₂ = −∇_q + ½∇_S.

Subtracting gives ∇₁ − ∇₂ = 2∇_q. Squaring and adding gives ∇₁² + ∇₂² = 2∇_q² + ½∇_S², because the mixed terms cancel. As n·∇_q is the radial derivative ∂/∂r at fixed direction, the equation for Φ reads

[−∇_q² − ¼∇_S² + V + W(r) − 2u′ ∂/∂r] Φ = EΦ.

We also need the form of Φ near contact. In the power series of exp(−u), collect the even powers of r into one function of r² and the odd powers into r times another function of r². Both are analytic in q, because r² = q·q. Multiplying exp(−u) by Ψ therefore preserves the form stated in section 1:

Φ = A(q, S) + r B(q, S),

with A and B analytic. Since r does not change when q changes sign, A and B are both even in q for the singlet and both odd for the triplet.

The term rB carries the kink. Its Laplacian follows from the product rule with ∇_q r = n and ∇_q² r = 2/r:

∇_q²(rB) = 2B/r + 2 n·∇_q B + r ∇_q²B.

5. The singlet

For even A and B the expansions in q start as A = A₀ + O(r²) and B = B₀ + O(r²), where A₀ and B₀ depend on S. So

Φ = A₀ + B₀ r + O(r²).

For the ground state A₀ is not zero. The lowest eigenfunction of a Hamiltonian with a real local potential, taken over all spatial functions, is nondegenerate and can be chosen strictly positive; this is the Perron–Frobenius argument for Schrödinger operators. A positive function cannot be odd in q, so this state is the singlet. Its value at contact is positive, and division by exp(u) keeps it so.

Now collect the terms of order 1/r in the equation for Φ. The Laplacian supplies −2B₀/r and the pair potential supplies (1 − 2k)A₀/r. The drift term tends to −2kB₀, which is finite. All remaining terms are bounded too, since the meeting point is away from the nuclei. The 1/r terms must cancel among themselves:

−2B₀ + (1 − 2k)A₀ = 0, so B₀ = (1/2 − k) A₀.

Near contact, then,

singlet: Φ = A₀ [1 + (1/2 − k) r] + O(r²).

I call the factor in front of r the cusp coefficient. For k = 0 it is the 1/2 of Ψ itself (Kato's cusp condition). For k = 1/2 it vanishes, and the linear kink has moved entirely into exp(u).

6. The triplet

For odd A and B the expansions start with linear terms, A = w·q + O(r³) and B = b·q + O(r³), where the vectors w and b depend on S. So

Φ = w·q + r b·q + O(r³).

I take a centre S at which w is not zero. The function vanishes at contact, so the most singular terms in the equation are now of order r⁰. They depend on the direction n and have no common limit as r goes to zero. There are three of them.

The Laplacian of r b·q gives 2b·n + 2b·n = 4b·n, and this enters with a minus sign. The Laplacian of A is odd and analytic, hence of order r, and does not contribute.

The pair potential gives (1 − 2k)(w·q)/r = (1 − 2k) w·n.

The drift term gives −2k ∂(w·q)/∂r = −2k w·n. This is the new feature. A function that grows linearly with r has a finite slope at contact, and relative to the function itself this slope is 1/r. The drift term therefore acts on the triplet like a second Coulomb singularity, of strength −2k.

Every other term is of order r. The sum of the three must vanish for every direction n:

−4 b·n + (1 − 2k) w·n − 2k w·n = 0, so b = (1/4 − k) w.

Near contact,

triplet: Φ = (w·q) [1 + (1/4 − k) r] + O(r³).

The cusp coefficient is 1/4 − k. For k = 0 this is the 1/4 of Ψ itself. With the slope that suits the singlet, k = 1/2, a coefficient of −1/4 remains. Its size is that of the original cusp, and its sign is reversed. The triplet loses its linear cusp at k = 1/4, where W still has a singularity of strength 1/2 and the drift term cancels it.

7. Consequences

No single slope removes both cusps. The singlet and triplet coefficients differ by 1/4 whatever k is, so the larger of the two in magnitude is at least 1/8. That smallest value is reached at k = 3/8, where the coefficients are +1/8 and −1/8. If you treat the two states of H₂ in separate calculations, you can give each its own u, with slope 1/2 for the ground state and 1/4 for the triplet.

The second consequence concerns trial functions. Suppose Φ is approximated by a function that is analytic at contact, which means B = 0. The calculations of sections 5 and 6 then leave terms that nothing cancels. Dividing H̃Φ by Φ, with w·n not zero in the triplet, gives the local energy

singlet: (1 − 2k)/r + bounded terms,
triplet: (1 − 4k)/r + bounded terms.

For the triplet, k = 1/2 turns the original +1/r into −1/r. The leading singularity is as strong as it was without any factor.

The third consequence comes from the drift term, which makes H̃ non-Hermitian. For real u the adjoint is exp(u) H exp(−u), and it has the eigenfunction exp(u) Ψ. This is the same problem with u replaced by −u, so the cusp coefficients are 1/2 + k for the singlet and 1/4 + k for the triplet. What the factor takes out of the right eigenfunction, it adds to the left one.

8. A numerical illustration for H₂

Take a model of H₂ with an assumed bond length D = 1.4 a₀, and put the nuclei on the z axis at −D/2 and +D/2. The trial functions are the Heitler–London combinations

Φ = a(x₁)b(x₂) ± b(x₁)a(x₂),

plus for the singlet and minus for the triplet. Here a and b are 1s functions exp(−ζ × distance) centred on A and B, with an assumed exponent ζ = 1.2 a₀⁻¹. For the correlation factor take

u(r) = k [1 − exp(−γr)]/γ, so that u′ = k exp(−γr) and u″ = −γu′,

with an assumed γ = 1.0 a₀⁻¹.

Place both electrons on the axis between the nuclei, with z₁ − z₂ = r > 0. The distances to the nuclei are then D/2 + z for A and D/2 − z for B, so

a(x₁)b(x₂) = exp[−ζ(D + r)], b(x₁)a(x₂) = exp[−ζ(D − r)].

Along the axis the singlet function is proportional to cosh ζr and the triplet function to sinh ζr. Since ∂/∂z₁ − ∂/∂z₂ acts on a function of z₁ − z₂ as 2 d/dr, the pair part of the local energy, meaning W plus the drift contribution, is

singlet: W(r) − 2ζu′ tanh ζr,
triplet: W(r) − 2ζu′ coth ζr.

The rest of the local energy comes from the kinetic energy and V. It does not contain u, and it stays finite as r goes to zero. The pair part, in hartree, is as follows at two chosen separations.

State and slope: value at r = 0.1 a₀; value at r = 0.01 a₀
Either state, k = 0: 10.0; 100
Singlet, k = 1/2: 1.07; 1.23
Triplet, k = 1/2: −7.89; −97.8
Singlet, k = 1/4: 5.59; 50.7
Triplet, k = 1/4: 1.10; 1.18

The singlet with k = 1/2 and the triplet with k = 1/4 stay below 2 hartree at both separations. Their limits at contact follow from the formulas above: 3γ/2 − 1/4 = 1.25 hartree for the singlet and 5γ/4 − 1/16 = 1.19 hartree for the triplet.

The triplet with k = 1/2 behaves differently. At the smaller separation its pair part is −2660 eV, against 2720 eV without the factor. The ratio of the two is −0.978, and it tends to −1 at contact. In this model, the slope that makes the singlet's local energy finite reverses the triplet's singularity, and halving that slope removes it.